# Spurious Slow-Ion Stopping from a Lorentzian-Broadened Gapped Loss Function

## Problem

A heavy point charge $Z$ moves at constant velocity $\mathbf v$ through an isotropic medium. Atomic units are used ($\hbar=m_e=e=1$), and the medium responds linearly, with dielectric function $\varepsilon(q,\omega)$. The induced potential is

$$\phi(\mathbf r,t)=\int\!\frac{d^3q}{(2\pi)^3}\,\frac{4\pi Z}{q^2}\left[\frac{1}{\varepsilon(q,\mathbf q\cdot\mathbf v)}-1\right]e^{i\mathbf q\cdot(\mathbf r-\mathbf vt)} .$$

The stopping $S$ is the retarding force, $S=Z\,\hat{\mathbf v}\cdot\nabla\phi$ at $\mathbf r=\mathbf vt$. The gradient brings down $i\mathbf q$. The real part of $1/\varepsilon$ is even in $\omega$ and cancels between $\mathbf q$ and $-\mathbf q$; the imaginary part is odd and survives. With the loss function $L=-\mathrm{Im}(1/\varepsilon)$,

$$S=\frac{Z^2}{2\pi^2}\int d^3q\,\frac{\mathbf q\cdot\hat{\mathbf v}}{q^2}\,L(q,\mathbf q\cdot\mathbf v).$$

Put $d^3q=2\pi q^2\,dq\,d\mu$ and $\omega=qv\mu$, so that $d\mu=d\omega/(qv)$ and $\mathbf q\cdot\hat{\mathbf v}=\omega/v$. Since $\omega L$ is even, twice the positive half of the range suffices:

$$S(v)=\frac{2Z^2}{\pi v^2}\int_0^\infty\frac{dq}{q}\int_0^{qv}d\omega\,\omega L(q,\omega). \tag{1}$$

The medium is modelled by one undamped pole,

$$\frac1{\varepsilon}=1+\frac{\omega_p^2}{(\omega+i0)^2-\omega_q^2},\qquad \omega_q^2=\Omega^2+\beta^2q^2+\frac{q^4}{4},$$

so that for $\omega>0$ the loss function is $L_0=(\pi\omega_p^2/2\omega_q)\,\delta(\omega-\omega_q)$. It vanishes below $\Omega$.

(a) Find the stopping of this sharp model.

(b) Replace $i0$ by $i\eta$. Find the broadened loss function and its f-sum $\int_0^\infty\omega L\,d\omega$.

(c) Find the stopping at low velocity, with its first correction.

(d) What changes if a Lorentzian is placed at $+\omega_q$ alone?

(e) Evaluate the result for a 500 eV proton with $\omega_p=22$ eV, static electronic dielectric constant 1.9 and $\eta=0.5$ eV, and find a way to remove the effect of $\eta$.

## First estimate by scaling

A Lorentzian has a power-law tail, so some loss strength reaches the frequencies $\omega\le qv$ that a slow ion can excite. The loss function is odd, so the line at $\Omega$ has a negative partner at $-\Omega$. Far from both lines,

$$L\approx\frac{\omega_p^2}{2\Omega}\left[\frac{\eta}{(\Omega-\omega)^2}-\frac{\eta}{(\Omega+\omega)^2}\right]\approx\frac{\omega_p^2}{2\Omega}\,\frac{4\eta\omega}{\Omega^3}=\frac{2\omega_p^2\eta\,\omega}{\Omega^4}.$$

Ignore dispersion up to the wave number $q_c$ at which $q^4/4$ equals $\Omega^2$, which is $q_c=\sqrt{2\Omega}$, and drop everything beyond it. The frequency integral in (1) gives $(qv)^3/3$, and

$$S_{\rm est}=\frac{2Z^2}{\pi v^2}\,\frac{2\omega_p^2\eta}{\Omega^4}\,\frac{v^3}{3}\int_0^{q_c}q^2dq=\frac{8\sqrt2}{9\pi}\,\frac{Z^2\omega_p^2\eta v}{\Omega^{5/2}}\approx0.40\,\frac{Z^2\omega_p^2\eta v}{\Omega^{5/2}} .$$

The estimate suggests a friction force proportional to both $v$ and $\eta$. Its prefactor rests on a crude cutoff and on the neglect of $\beta$.

## Exact solution

**(a) Sharp model.** The delta function contributes if $\omega_q\le qv$ for some $q$. Now

$$\frac{\omega_q^2}{q^2}=\beta^2+\frac{\Omega^2}{q^2}+\frac{q^2}{4}\ \ge\ \beta^2+\Omega,$$

because the sum of two positive numbers is at least twice the root of their product. Equality holds at $q^2=2\Omega$. Hence $S_0=0$ for $v<v_{th}=\sqrt{\Omega+\beta^2}$.

Above threshold the frequency integral equals $\pi\omega_p^2/2$ for $q_-<q<q_+$ and zero outside, so $S_0=(Z^2\omega_p^2/v^2)\ln(q_+/q_-)$. The limits solve $q^4/4-(v^2-\beta^2)q^2+\Omega^2=0$. Writing $q_\pm^2=2\Omega e^{\pm\theta}$ gives the correct product $4\Omega^2$, and the sum $4\Omega\cosh\theta=4(v^2-\beta^2)$ fixes $\theta$. Since $\ln(q_+/q_-)=\theta$,

$$S_0=\frac{Z^2\omega_p^2}{v^2}\,\mathrm{arccosh}\,\frac{v^2-\beta^2}{\Omega}\qquad(v>v_{th}).$$

**(b) Broadened loss function.** Let $D=\omega_q^2+\eta^2$. Then $(\omega+i\eta)^2-\omega_q^2=(\omega^2-D)+2i\eta\omega$, and

$$L_\eta=\frac{2\omega_p^2\eta\,\omega}{(D-\omega^2)^2+4\eta^2\omega^2}. \tag{2}$$

Partial fractions of $1/[(\omega+i\eta)^2-\omega_q^2]$ give the same function as

$$L_\eta=\frac{\omega_p^2}{2\omega_q}\left[\frac{\eta}{(\omega-\omega_q)^2+\eta^2}-\frac{\eta}{(\omega+\omega_q)^2+\eta^2}\right],$$

which is the odd pair of lines, each broadened to half width $\eta$ at half maximum.

For the f-sum, divide numerator and denominator by $\omega^2$:

$$\int_0^\infty\omega L_\eta\,d\omega=2\omega_p^2\eta\int_0^\infty\frac{d\omega}{(\omega-D/\omega)^2+4\eta^2}.$$

The substitution $\omega\to D/\omega$ leaves the denominator unchanged and turns $d\omega$ into $(D/\omega^2)\,d\omega$. Averaging the two forms and setting $u=\omega-D/\omega$, $du=(1+D/\omega^2)\,d\omega$, gives

$$2\omega_p^2\eta\cdot\frac12\int_{-\infty}^{\infty}\frac{du}{u^2+4\eta^2}=2\omega_p^2\eta\cdot\frac{\pi}{4\eta}=\frac{\pi\omega_p^2}{2}.$$

This is the value of the sharp model. A correct f-sum therefore does not reveal the tail.

**(c) Low velocity.** For $v<v_{th}$, part (a) gives $\omega\le qv\le(v/v_{th})\,\omega_q$. Thus $\omega^2/D\le v^2/v_{th}^2$ at every $q$, and (2) may be expanded under the $q$ integral. To lowest order $L_\eta\approx2\omega_p^2\eta\omega/D^2$, and

$$S_\eta\approx\frac{2Z^2}{\pi v^2}\int_0^\infty\frac{dq}{q}\,\frac{2\omega_p^2\eta}{D^2}\,\frac{(qv)^3}{3}=\frac{4Z^2\omega_p^2\eta v}{3\pi}\int_0^\infty\frac{q^2\,dq}{D^2}. \tag{3}$$

Let $A=\sqrt{\Omega^2+\eta^2}$ and define

$$J(b)=\int_0^\infty\frac{dq}{A^2+bq^2+q^4/4}.$$

At $b=\beta^2$ the denominator is $D$, so the integral in (3) is $-J'(\beta^2)$. With $q=\sqrt{2A}\,t$ and $c=2b/A$,

$$J=\frac{\sqrt{2A}}{A^2}\int_0^\infty\frac{dt}{1+ct^2+t^4}.$$

The substitution $t\to1/t$ puts $t^2$ in the numerator without changing the value. Averaging the two forms, dividing by $t^2$ and setting $u=t-1/t$,

$$\int_0^\infty\frac{dt}{1+ct^2+t^4}=\frac12\int_{-\infty}^{\infty}\frac{du}{u^2+2+c}=\frac{\pi}{2\sqrt{2+c}} .$$

Since $\sqrt{2+c}=\sqrt{2(A+b)/A}$,

$$J(b)=\frac{\pi}{2A\sqrt{A+b}},\qquad -J'(b)=\frac{\pi}{4A(A+b)^{3/2}} .$$

Equation (3) becomes

$$\boxed{S_\eta\approx\frac{Z^2\omega_p^2\,\eta\,v}{3A\,(A+\beta^2)^{3/2}}}\tag{4}$$

For $\eta\ll\Omega$ the denominator is $3\Omega v_{th}^3$. The sharp model gives zero in the same range of $v$, so within this model all of (4) is produced by the broadening.

The next term comes from $1/(D-\omega^2)^2\approx D^{-2}(1+2\omega^2/D)$. The term $4\eta^2\omega^2$ in (2) changes this correction by a relative amount $2\eta^2/D$, which is dropped for $\eta\ll\Omega$. The frequency integral gains $2(qv)^5/(5D)$ beside $(qv)^3/3$, and the new integral is $\int q^4dq/D^3=\tfrac12J''=3\pi/[16A(A+\beta^2)^{5/2}]$. The ratio of the second term to the first is

$$\frac{(2v^2/5)\cdot3\pi/[16A(A+\beta^2)^{5/2}]}{(1/3)\cdot\pi/[4A(A+\beta^2)^{3/2}]}=\frac{9}{10}\,\frac{v^2}{A+\beta^2}.$$

**(d) One-sided Lorentzian.** Without the partner at $-\omega_q$, the loss at zero frequency is $\omega_p^2\eta/(2\omega_q^3)$ for $\eta\ll\Omega$, which is not zero. In (1) the frequency integral is then $(qv)^2/2$ times this value, and $v$ cancels:

$$S\to\frac{Z^2\omega_p^2\eta}{2\pi}\int_0^\infty\frac{q\,dq}{\omega_q^3}.$$

With $u=q^2$ and $R=\Omega^2+\beta^2u+u^2/4$, differentiation confirms

$$\frac{d}{du}\,\frac{u/2+\beta^2}{\sqrt R}=\frac{R-(u/2+\beta^2)^2}{2R^{3/2}}=\frac{\Omega^2-\beta^4}{2R^{3/2}} .$$

The integral is therefore $(1-\beta^2/\Omega)/(\Omega^2-\beta^4)=1/[\Omega(\Omega+\beta^2)]$, and

$$S\to\frac{Z^2\omega_p^2\eta}{2\pi\,\Omega\,(\Omega+\beta^2)}\qquad(v\to0).$$

Used in (1), the one-sided line gives a force that stays finite as the ion comes to rest. In (1) the law linear in $v$ thus rests on a loss function that vanishes in proportion to $\omega$ at small $\omega$, as the odd pair of lines does. Formula (1) doubles the positive half of the frequency range and so presumes an odd $L$; a one-sided line violates that premise. If the full range $-qv<\omega<qv$ is kept instead of doubling the positive half, only the odd part of the line contributes. That part is half of (2), so the stopping is half of $S_\eta$ and again linear in $v$. The constant is thus an error of combining (1) with a one-sided line.

**(e) Numbers.** At $q=\omega=0$ the model gives $1/\varepsilon=1-\omega_p^2/\Omega^2$, so $\Omega=22/\sqrt{1-1/1.9}=32.0$ eV, or 1.175 a.u. For the dispersion take the electron-gas form $\beta^2=\tfrac35k_F^2$. The density belonging to $\omega_p$ gives $k_F=1.155$ and $\beta^2=0.800$. The threshold is $v_{th}=\sqrt{1.175+0.800}=1.405$, a proton energy of 49 keV. A 500 eV proton has $v=0.1415$, a tenth of the threshold, and its stopping in the sharp model is zero.

With $\omega_p=0.8085$ and $\eta=0.01838$, equation (4) gives

$$\frac{S_\eta}{v}=\frac{0.8085^2\times0.01838}{3\times1.175\times1.975^{3/2}}=1.23\times10^{-3}\ \text{a.u.}$$

Multiplication by $v$ and by 514.2 eV/nm per atomic unit yields 0.0893 eV/nm. The correction $0.9\times0.1007^2=0.9\%$ raises this to 0.0901 eV/nm, which agrees with direct quadrature of (1). At $0.4\,v_{th}$ quadrature gives 0.415 eV/nm against 0.355 from the linear law, an excess of 17%; the first correction supplies 14%.

The one-sided form inserted in (1) would give 0.42 eV/nm at vanishing velocity.

Below threshold $S_\eta$ is odd in $\eta$, because (2) is odd in $\eta$ and its denominator does not vanish in the range of integration. With $S_\eta=c_1\eta+c_3\eta^3+\dots$,

$$2S_{\eta/2}-S_\eta=-\tfrac34c_3\eta^3+\dots,$$

so two runs remove the linear artifact, provided $\eta$ is small against $\min_q(\omega_q-qv)$, the distance of the pole from the range of integration. Here that distance is 31.6 eV and the remainder is $1.8\times10^{-4}$ of $S_\eta$. The distance closes at threshold, and the remainder grows to 1% at $0.97\,v_{th}$ and 16% at $0.995\,v_{th}$. At $2v_{th}$, where the sharp model gives 105.7 eV/nm, the broadened value is about 1% lower. Extrapolation from $\eta=0.5$ and 1.0 eV recovers the sharp value to within 0.2% in the printed output. Almost all of this is error of the outer quadrature, which does not resolve the steps at $q_\pm$: a converged mesh raises the broadened value from 104.6 to 104.7 eV/nm and brings the extrapolation within 0.01% of the sharp value.

Another cure is a Gaussian line, whose tail is exponentially small if its width is well below $\min_q(\omega_q-qv)$, which is close to $\Omega$ only at low velocity. Even at a half width of 5 eV, the Gaussian stopping of the 500 eV proton is $2\times10^{-11}$ of the Lorentzian one. At $0.9\,v_{th}$, where the distance is 5.6 eV, the same ratio is 0.3.

## Comparison of the two

The estimate has the right powers of $v$ and $\eta$. For the example it gives

$$0.40\times\frac{0.8085^2\times0.01838\times0.1415}{1.175^{5/2}}\times514.2\approx0.23\ \text{eV/nm},$$

which is 2.6 times the result of (4). For $\eta\ll\Omega$ the ratio separates into two factors:

$$\frac{S_{\rm est}}{S_\eta}=\frac{0.40}{1/3}\left(1+\frac{\beta^2}{\Omega}\right)^{3/2}=1.20\times2.18 .$$

The first factor comes from the crude treatment of $q^4/4$: ignoring this term below $q_c$ adds more to the integral than dropping the region beyond $q_c$ removes. The second, larger one comes from the neglected term $\beta^2q^2$, which raises $\omega_q$ and weakens the tail.

The parameters are rough values in the regime of LiF, with a gap near 14 eV. The single pole at 32 eV lies above the main loss peak, roughly 25 eV. With $\omega_p$, $\beta$ and $\eta$ held fixed, a pole at 25 eV raises the artifact to 0.14 eV/nm, and a pole at the gap raises it to 0.38 eV/nm. These shifted poles no longer reproduce the dielectric constant of 1.9: the first gives 4.4, and the second, which lies below $\omega_p$, gives a negative value and so does not describe an insulator. The two figures show only how the artifact grows as the pole is lowered; they are not estimates for LiF.

The 49 keV threshold belongs to the pole model and is no prediction for the crystal, where electron-hole pairs can be excited from the gap upward. If momentum transfers up to about $2k_F$ matter, their velocity scale is $E_g/(2k_F)=0.22$, or 1.2 keV for a proton. This is a rough scale, not a strict bound: the measured electronic stopping of protons in LiF extrapolates to zero only near $v\approx0.1$ a.u., below the velocity of the example, so a real 500 eV proton is not expected to have zero electronic stopping. Thermal carriers are negligible at 300 K, with a Boltzmann factor $e^{-E_g/2kT}$ near $10^{-118}$.

Linear response is also in doubt: it would be secure for $Z/v\ll1$, but here $Z/v\approx7$. The model cannot say how far this moves the true electronic stopping, so 0.09 eV/nm measures an error of the broadened calculation and not a property of LiF. The ZBL universal formula gives a nuclear stopping of about 5 eV/nm for the same proton. The artifact is 2% of that: minor in the total energy loss, but the whole of the electronic stopping that this model reports below its threshold. Repeating the calculation at half the width exposes it: here, well below threshold and with no genuine loss, the result halves, from 0.090 to 0.045 eV/nm. Where genuine stopping is also present, only the spurious part halves. The remaining values are in the numerical output below.

## Computed results

```
input plasma energy: 22.0 eV
input high-frequency dielectric constant: 1.9
input band gap: 14.0 eV
input half width eta: 0.50 eV
input proton energy: 500 eV
plasma frequency: 0.80849 a.u.
half width eta: 0.018375 a.u.
pole energy Omega: 31.97 eV
pole energy Omega: 1.17470 a.u.
valence density: 3.510e+23 cm^-3
Fermi wave number: 1.1548 a.u.
dispersion coefficient beta^2: 0.8002 a.u.
threshold velocity: 1.4053 a.u.
proton energy at threshold: 49.3 keV
proton velocity in example: 0.1415 a.u.
example velocity / threshold: 0.1007
1 a.u. of stopping: 514.22 eV/nm
sharp-model stopping in example: 0.0 eV/nm
spurious stopping, quadrature: 0.09014 eV/nm
spurious stopping, linear law: 0.08931 eV/nm
linear-law slope S/v: 1.2277e-03 a.u.
S at 0.05 v_th, quadrature: 0.04446 eV/nm
S at 0.05 v_th, linear law: 0.04436 eV/nm
S at 0.20 v_th, quadrature: 0.18406 eV/nm
S at 0.20 v_th, linear law: 0.17744 eV/nm
S at 0.40 v_th, quadrature: 0.41451 eV/nm
S at 0.40 v_th, linear law: 0.35488 eV/nm
example S with eta = 0.10 eV: 0.01803 eV/nm
example S with eta = 0.25 eV: 0.04508 eV/nm
example S with eta = 1.00 eV: 0.18015 eV/nm
f-sum, broadened / exact: 1.00000000
quadrature / linear law at 0.01 v_th: 1.000090
power of v near 0.01 v_th: 1.00039
next-order coefficient at 0.1 v_th: 0.9079
one-sided S at 0.002 v_th: 0.4245 eV/nm
one-sided zero-velocity formula: 0.4237 eV/nm
sharp S at 2 v_th: 105.74 eV/nm
broadened S at 2 v_th: 104.58 eV/nm
extrapolated S at 2 v_th: 105.58 eV/nm
(2 S(eta/2) - S(eta)) / S(eta) in example: 1.76e-04
Gaussian / Lorentzian S, half width 5.0 eV: 1.78e-11
spurious S with pole at 25 eV: 0.1421 eV/nm
spurious S with pole at the gap: 0.3804 eV/nm
pair threshold scale Eg/(2 kF): 0.2228 a.u.
proton energy at pair scale: 1.24 keV
nonlinearity parameter Z/v: 7.07
ZBL nuclear stopping: 4.97 eV/nm
spurious / nuclear stopping: 0.0181
log10 exp(-Eg/2kT) at 300 K: -117.6
```
